# Diffusion-to-mobility ratio of electrons in an exponential tail of states: a program that tests the result

```python
# Result under test: electrons in an infinite exponential tail
#   g(E) = (Nt/kT0) exp(E/kT0),  T < T0,
# have D/mu = kT0/e, where mu and D refer to the total electron density n.
# E: energy from the mobility edge (eV); EF: Fermi level (eV);
# Nt: tail states below the edge (cm^-3); Nc: effective band density (cm^-3);
# nf: free density; kt, kt0: thermal energies of T and T0 (eV).
# D/mu in volts equals n/(dn/dEF) in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import expit

K_EV = const.k / const.e


def tail_density(ef, kt, kt0, nt, bottom, top):
    """Occupied tail states between two fixed energies, by quadrature."""
    energy = np.linspace(bottom, top, 60001)
    states = nt / kt0 * np.exp(energy / kt0)
    return simpson(states * expit((ef - energy) / kt), x=energy)


def band_density(ef, kt, nc):
    """Free electrons in a parabolic band with Fermi-Dirac statistics."""
    y = np.linspace(0.0, 8.0, 4001)
    integrand = 2 * y**2 * expit(ef / kt - y**2)
    return nc * 2 / np.sqrt(np.pi) * simpson(integrand, x=y)


def einstein_ratio(density, ef, kt):
    """n/(dn/dEF) with a central difference."""
    h = 1e-3 * kt
    return density(ef) * 2 * h / (density(ef + h) - density(ef - h))


def thermal_factor(s):
    return np.pi * s / np.sin(np.pi * s)


# ---- infinite tail: density and ratio for several T/T0 (kT0 = 1) ----
worst_ratio_error = 0.0
for s in (0.05, 0.2, 0.5, 0.8):
    for ef in (-3.0, 2.0):
        top = ef + 40 * s / (1 - s)

        def infinite_tail(x, s=s, ef=ef, top=top):
            return tail_density(x, s, 1.0, 1.0, ef - 40, top)

        formula = np.exp(ef) * thermal_factor(s)
        assert abs(infinite_tail(ef) / formula - 1) < 1e-6
        error = abs(einstein_ratio(infinite_tail, ef, s) - 1)
        worst_ratio_error = max(worst_ratio_error, error)
assert worst_ratio_error < 1e-5

# ---- T above T0: divergence, and return of kT/e for a cut tail ----
growth = (tail_density(0, 1.5, 1, 1, -40, 40)
          / tail_density(0, 1.5, 1, 1, -40, 20))
assert growth > 100
hot_ratio = einstein_ratio(
    lambda x: tail_density(x, 1.5, 1, 1, -85, 0), -45.0, 1.5) / 1.5
assert abs(hot_ratio - 1) < 1e-3

# ---- cut tail with T0 = 2T: closed form, and failure with EF at the edge ----
for ef in (-4.0, -1.0, 0.0, 1.0):
    z = np.exp(ef)
    numeric = tail_density(ef, 0.5, 1, 1, -45, 0)
    assert abs(numeric / (z * np.arctan(1 / z)) - 1) < 1e-6
edge_ratio = einstein_ratio(
    lambda x: tail_density(x, 0.5, 1, 1, -45, 0), 0.0, 0.5)
z = 1.0
edge_formula = np.arctan(1 / z) / (np.arctan(1 / z) - z / (1 + z**2))
assert abs(edge_ratio / edge_formula - 1) < 1e-5
assert edge_ratio > 2

# ---- worked example: rough amorphous-oxide transistor channel ----
T, T0 = 300.0, 600.0
Nt, Nc, n = 1e19, 5e18, 2e17
mu0 = 10.0                      # band mobility, cm^2/Vs
length_um, volts = 10.0, 1.0
eps_r, radius_nm, attempt = 10.0, 1.0, 1e12
deep_depth = 0.6                # eV below the edge
kt, kt0 = K_EV * T, K_EV * T0
factor = thermal_factor(T / T0)
EF = kt0 * np.log(n / (Nt * factor))
nf = Nc * np.exp(EF / kt)
mu = mu0 * nf / n
D = mu * kt0


def channel(ef, temp=T, band=Nc, deep=0.0):
    """Cut tail + band + optional constant density of deep states."""
    k = K_EV * temp
    total = tail_density(ef, k, kt0, Nt, -40 * kt0, 0.0)
    if band > 0:
        total += band_density(ef, k, band * (temp / T)**1.5)
    if deep > 0:
        total += deep * k * (np.logaddexp(0, (ef + deep_depth) / k)
                             - np.logaddexp(0, ef / k))
    return total


def ratio_at_fixed_n(**options):
    temp = options.get("temp", T)
    ef = brentq(lambda x: channel(x, **options) / n - 1, -1.0, 0.0)
    return einstein_ratio(lambda x: channel(x, **options), ef, K_EV * temp)


# ---- edge and band correction against quadrature ----
for band in (0.0, Nc):
    delta = (band - Nt * T / (T0 - T)) * np.exp(EF / kt) / n
    corrected = kt0 * (1 + delta) / (1 + delta * T0 / T)
    numeric = einstein_ratio(lambda x: channel(x, band=band), EF, kt)
    assert abs(numeric / corrected - 1) < 1e-4
    assert abs(numeric / kt0 - 1) > 1e-3   # the correction is resolved

# ---- dynamics: density ripple with capture and release ----
# Densities in units of Nc, rates in units of (capture coefficient * Nc).
edges = np.linspace(-16 * kt0, 0.0, 401)
sites = Nt / Nc * np.diff(np.exp(edges / kt0))
release = np.exp(0.5 * (edges[1:] + edges[:-1]) / kt)
free = nf / Nc
filled = sites * free / (free + release)
total = free + filled.sum()
small = 1e-6                    # both D0 q^2 and q mu0 F
capture = sites - filled
matrix = np.zeros((401, 401), dtype=complex)
matrix[0, 0] = -capture.sum() - small - 1j * small
matrix[0, 1:] = free + release
matrix[1:, 0] = capture
matrix[np.arange(1, 401), np.arange(1, 401)] = -(free + release)
values = np.linalg.eigvals(matrix)
slow = values[np.argmax(values.real)]
dyn_ratio = kt * (-slow.real / small) * total / free
ripple_speed = (-slow.imag / small) * total / free
ripple_ratio = dyn_ratio / ripple_speed
static_ratio = einstein_ratio(channel, EF, kt)
assert abs(dyn_ratio / static_ratio - 1) < 3e-3
assert abs(dyn_ratio / kt0 - 1) < 0.02
assert abs(ripple_speed / (T0 / T) - 1) < 0.02
assert abs(ripple_ratio / kt - 1) < 3e-3

# ---- sizes of neglected effects ----
tail_only = ratio_at_fixed_n(band=0.0)
with_band = ratio_at_fixed_n()
deep_low = ratio_at_fixed_n(deep=1e16)
deep_high = ratio_at_fixed_n(deep=1e17)
band_degeneracy = 1 - band_density(EF, kt, Nc) / nf
spacing_nm = n**(-1 / 3) * 1e7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r
                     * spacing_nm * 1e-9)
site_spacing_nm = Nt**(-1 / 3) * 1e7
tunnel = np.exp(-2 * site_spacing_nm / radius_nm)
thermal = np.exp(EF / kt)
field = volts / (length_um * 1e-4)          # V/cm
field_energy = field * radius_nm * 1e-7     # eV
release_time = 1 / (attempt * thermal)
transit_time = (length_um * 1e-4)**2 / (mu * volts)
assert release_time < 0.01 * transit_time

print(f"Largest relative error of D/mu, infinite tail: {worst_ratio_error:.1e}")
print(f"Cut tail, T = 1.5 T0, low density: D/mu = {hot_ratio:.4f} kT/e")
print(f"Cut tail, T0 = 2T, EF at edge: D/mu = {edge_ratio:.3f} kT0/e")
print(f"Temperature T: {T:.0f} K")
print(f"Tail temperature T0: {T0:.0f} K")
print(f"Tail states Nt: {Nt:.1e} cm^-3")
print(f"Tail density of states at edge: {Nt / kt0:.2e} cm^-3 eV^-1")
print(f"Effective band density Nc at 300 K: {Nc:.1e} cm^-3")
print(f"Total electron density n: {n:.1e} cm^-3")
print(f"Band mobility mu0: {mu0:.1f} cm^2/Vs")
print(f"kT: {kt:.5f} eV")
print(f"kT0: {kt0:.5f} eV")
print(f"Thermal factor (pi T/T0)/sin(pi T/T0): {factor:.4f}")
print(f"Fermi level EF: {EF:.4f} eV")
print(f"Edge-distance scale kT T0/(T0-T): {kt * T0 / (T0 - T):.4f} eV")
print(f"Free density nf: {nf:.3e} cm^-3")
print(f"Free fraction nf/n: {nf / n:.3e}")
print(f"Mobility mu: {mu:.4f} cm^2/Vs")
print(f"Diffusion coefficient D = mu kT0/e: {D:.3e} cm^2/s")
print(f"Value from mu kT/e: {mu * kt:.3e} cm^2/s")
print(f"D/mu, ideal tail: {kt0:.5f} V")
print(f"D/mu from ripple dynamics: {dyn_ratio:.5f} V")
print(f"Ripple speed over mu F: {ripple_speed:.4f}")
print(f"D over ripple mobility: {ripple_ratio:.5f} V")
print(f"D/mu, tail cut at edge, no band: {tail_only:.5f} V")
print(f"D/mu, cut tail and band: {with_band:.5f} V")
for temp in (250.0, 400.0):
    value = ratio_at_fixed_n(temp=temp)
    print(f"D/mu, cut tail and band, {temp:.0f} K: {value:.5f} V")
print(f"Deep states reach below edge: {deep_depth:.1f} eV")
print(f"D/mu with deep states 1e16 cm^-3 eV^-1: {deep_low:.5f} V")
print(f"D/mu with deep states 1e17 cm^-3 eV^-1: {deep_high:.5f} V")
print(f"Relative band degeneracy correction to nf: {band_degeneracy:.1e}")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Mean electron spacing: {spacing_nm:.1f} nm")
print(f"Coulomb energy at that spacing: {coulomb * 1e3:.1f} meV")
print(f"Order of Coulomb shift of D/mu (one third): {coulomb / 3 * 1e3:.1f} mV")
print(f"Localization radius: {radius_nm:.1f} nm")
print(f"Mean tail-state spacing: {site_spacing_nm:.2f} nm")
print(f"Tunnelling factor at that spacing: {tunnel:.1e}")
print(f"Thermal release factor from EF: {thermal:.1e}")
print(f"Channel length: {length_um:.0f} um")
print(f"Drain voltage: {volts:.0f} V")
print(f"Lateral field: {field * 1e-6:.4f} MV/cm")
print(f"Field energy over localization radius: {field_energy * 1e3:.2f} meV")
print(f"Attempt frequency: {attempt:.0e} s^-1")
print(f"Release time from EF: {release_time:.1e} s")
print(f"Transit time: {transit_time:.1e} s")
print("OK")
```

Printed output:

```
Largest relative error of D/mu, infinite tail: 1.1e-07
Cut tail, T = 1.5 T0, low density: D/mu = 1.0000 kT/e
Cut tail, T0 = 2T, EF at edge: D/mu = 2.752 kT0/e
Temperature T: 300 K
Tail temperature T0: 600 K
Tail states Nt: 1.0e+19 cm^-3
Tail density of states at edge: 1.93e+20 cm^-3 eV^-1
Effective band density Nc at 300 K: 5.0e+18 cm^-3
Total electron density n: 2.0e+17 cm^-3
Band mobility mu0: 10.0 cm^2/Vs
kT: 0.02585 eV
kT0: 0.05170 eV
Thermal factor (pi T/T0)/sin(pi T/T0): 1.5708
Fermi level EF: -0.2256 eV
Edge-distance scale kT T0/(T0-T): 0.0517 eV
Free density nf: 8.106e+14 cm^-3
Free fraction nf/n: 4.053e-03
Mobility mu: 0.0405 cm^2/Vs
Diffusion coefficient D = mu kT0/e: 2.095e-03 cm^2/s
Value from mu kT/e: 1.048e-03 cm^2/s
D/mu, ideal tail: 0.05170 V
D/mu from ripple dynamics: 0.05191 V
Ripple speed over mu F: 2.0081
D over ripple mobility: 0.02585 V
D/mu, tail cut at edge, no band: 0.05213 V
D/mu, cut tail and band: 0.05192 V
D/mu, cut tail and band, 250 K: 0.05175 V
D/mu, cut tail and band, 400 K: 0.05302 V
Deep states reach below edge: 0.6 eV
D/mu with deep states 1e16 cm^-3 eV^-1: 0.05276 V
D/mu with deep states 1e17 cm^-3 eV^-1: 0.06148 V
Relative band degeneracy correction to nf: 5.7e-05
Relative permittivity: 10
Mean electron spacing: 17.1 nm
Coulomb energy at that spacing: 8.4 meV
Order of Coulomb shift of D/mu (one third): 2.8 mV
Localization radius: 1.0 nm
Mean tail-state spacing: 4.64 nm
Tunnelling factor at that spacing: 9.3e-05
Thermal release factor from EF: 1.6e-04
Channel length: 10 um
Drain voltage: 1 V
Lateral field: 0.0010 MV/cm
Field energy over localization radius: 0.10 meV
Attempt frequency: 1e+12 s^-1
Release time from EF: 6.2e-09 s
Transit time: 2.5e-05 s
OK
```
